# Transfer of a Germanium Gamma-Valley Electron to the L Valleys: a numerical check

```python
"""
Result under test: an electron at the Gamma edge of germanium, Delta above L,
is transferred to the Z = 4 L valleys at the rate
 1/tau = pi D^2 Z/(rho w) * [N g(Delta + hbar w) + (N + 1) g(Delta - hbar w)]
D: coupling constant (energy/length), rho: mass density, w: phonon frequency,
N: Bose occupation, g: density of states per volume, spin and valley.
With D = 4.2e8 eV/cm, hbar w = 28 meV, Delta = 0.14 eV, T = 300 K,
tau is near 0.25 ps. Input energies are in eV,
masses in m_e and couplings in eV/cm; rates are in 1/ps.
Band parameters are rough typical values for germanium.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import k1, gammaincc, expit

hbar, q_e, m_e = const.hbar, const.e, const.m_e
temperature = 300.0
kT = const.k * temperature / q_e
phonon = 0.028
gamma_above_L = 0.14
coupling_L = 4.2e8               # eV/cm
density = 5320.0                 # kg/m^3
ml_L, mt_L = 1.59, 0.082         # free-electron masses
m_gamma = 0.038
alpha_L = 0.3                    # 1/eV
ml_D, mt_D = 1.35, 0.29
coupling_D = 1.0e9               # eV/cm, rough model value
delta_above_gamma = 0.04         # eV
doping = 1.0e19                  # cm^-3
omega = phonon * q_e / hbar
md_L = (ml_L * mt_L**2) ** (1 / 3)
md_D = (ml_D * mt_D**2) ** (1 / 3)


def bose(temp):
    return 1 / np.expm1(phonon * q_e / (const.k * temp))


def dos(energy, mass, alpha=0.0):
    """States per J and m^3, for one spin and one valley; energy in eV."""
    e = max(energy, 0.0)
    shape = np.sqrt(e * (1 + alpha * e) * q_e) * (1 + 2 * alpha * e)
    return (2 * mass * m_e) ** 1.5 * shape / (4 * np.pi**2 * hbar**3)


def rates(energy, valleys, mass, d_ev_cm, alpha=0.0, occupation=None):
    """Absorption and emission rates in 1/ps; energy is from final edge."""
    n = bose(temperature) if occupation is None else occupation
    d = d_ev_cm * 100 * q_e
    factor = np.pi * d**2 * valleys / (density * omega) * 1e-12
    return np.array([factor * n * dos(energy + phonon, mass, alpha),
                     factor * (n + 1) * dos(energy - phonon, mass, alpha)])


# Travelling-wave amplitude from the covariance matrix of a ring of masses.
sites, mass_site, pin, spring = 12, 1.7, 0.8, 0.6
identity = np.eye(sites)
force = (pin + 2 * spring) * identity
force -= spring * (np.roll(identity, 1, 0) + np.roll(identity, -1, 0))
w2, modes = np.linalg.eigh(force / mass_site)
covariance = (modes / (2 * mass_site * np.sqrt(w2))) @ modes.T
for index in range(sites):
    wave = 2 * np.pi * index / sites
    phase = np.exp(1j * wave * np.arange(sites)) / sites
    measured = (phase.conj() @ covariance @ phase).real
    w_wave = np.sqrt((pin + 4 * spring * np.sin(wave / 2)**2) / mass_site)
    assert np.isclose(measured, 1 / (2 * sites * mass_site * w_wave),
                      rtol=1e-10)

# Thermal emission and absorption strengths of a diagonalized oscillator.
x = np.linspace(-11, 11, 1601)
step = x[1] - x[0]
levels, states = eigh_tridiagonal(
    1 / step**2 + x**2 / 2, np.full(len(x) - 1, -0.5 / step**2),
    select='i', select_range=(0, 30))
strength = (states.T @ (x[:, None] * states)) ** 2
weights = np.exp(-(levels - levels[0]) * phonon / kT)
weights /= weights.sum()
up = sum(weights[i] * strength[i, i + 1:].sum() for i in range(30))
down = sum(weights[i] * strength[i, :i].sum() for i in range(31))
N = bose(temperature)
assert abs(2 * up / (N + 1) - 1) < 1e-3
assert abs(2 * down / N - 1) < 1e-3

# Count L points that do not differ by a reciprocal lattice vector.
reciprocal = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]], float)
distinct = []
for point in itertools.product([-0.5, 0.5], repeat=3):
    point = np.array(point)
    equivalent = False
    for other in distinct:
        coeff = np.linalg.solve(reciprocal.T, point - other)
        equivalent |= np.allclose(coeff, np.round(coeff))
    if not equivalent:
        distinct.append(point)
Z_L = len(distinct)
assert Z_L == 4


def explicit_rates(alpha):
    """Golden-rule sum over k states of anisotropic valleys, in 1/ps."""
    count, width, top = 140, 0.004, 0.22
    top_kinetic = top * (1 + alpha * top) * q_e
    masses = np.array([mt_L, mt_L, ml_L]) * m_e
    k_max = np.sqrt(2 * masses * top_kinetic) / hbar
    fraction = (np.arange(count) + 0.5) / count
    parts = [(hbar * fraction * k_max[i])**2 / (2 * masses[i] * q_e)
             for i in range(3)]
    kinetic = (parts[0][:, None, None] + parts[1][None, :, None]
               + parts[2][None, None, :])
    if alpha:
        energy = (np.sqrt(1 + 4 * alpha * kinetic) - 1) / (2 * alpha)
    else:
        energy = kinetic
    cell = 8 * np.prod(k_max / count) / (2 * np.pi)**3
    m2_volume = hbar * (coupling_L * 100 * q_e)**2 / (2 * density * omega)
    result = []
    for sign, factor in ((1, N), (-1, N + 1)):
        offset = (energy - gamma_above_L - sign * phonon) / width
        delta_sum = np.exp(-offset**2 / 2).sum()
        delta_sum /= width * q_e * np.sqrt(2 * np.pi)
        result.append(2 * np.pi / hbar * m2_volume * factor * Z_L
                      * cell * delta_sum * 1e-12)
    return np.array(result)


edge = rates(gamma_above_L, Z_L, md_L, coupling_L)
edge_np = rates(gamma_above_L, Z_L, md_L, coupling_L, alpha_L)
edge_sum = explicit_rates(0.0)
edge_np_sum = explicit_rates(alpha_L)
# The tolerance covers the finite energy width and the finite k grid.
assert np.allclose(edge, edge_sum, rtol=1e-3)
assert np.allclose(edge_np, edge_np_sum, rtol=1e-3)
tau = 1 / edge.sum()
assert abs(tau - 0.25) < 0.01


def thermal_mean(function, thresholds=()):
    """Maxwell average over kinetic energy in a parabolic valley."""
    limits = [0.0] + sorted(t for t in thresholds if t > 0) + [40 * kT]
    total = 0.0
    for low, high in zip(limits[:-1], limits[1:]):
        # Quadratic variable removes the square-root threshold.
        total += quad(lambda s: 2 * s * np.sqrt(low + s*s)
                      * np.exp(-(low + s*s) / kT) * function(low + s*s),
                      0, np.sqrt(high - low), epsabs=1e-13,
                      epsrel=1e-9, limit=200)[0]
    return total * 2 / np.sqrt(np.pi) / kT**1.5


def mean_root(shift):
    """Closed Maxwell average of sqrt(e + shift) above its threshold."""
    z = abs(shift) / (2 * kT)
    return (abs(shift) / np.sqrt(np.pi * kT)
            * np.exp(shift / (2 * kT)) * k1(z))


def closed_mean(shift, valleys, mass, d):
    unit = rates(1.0, valleys, mass, d)
    return (unit[0] / np.sqrt(1 + phonon) * mean_root(shift + phonon)
            + unit[1] / np.sqrt(1 - phonon) * mean_root(shift - phonon))


mean_L = thermal_mean(lambda e: rates(e + gamma_above_L, Z_L, md_L,
                                      coupling_L).sum())
assert np.isclose(mean_L, closed_mean(gamma_above_L, Z_L, md_L,
                                      coupling_L), rtol=1e-6)
mean_D = {}
for height in (delta_above_gamma, delta_above_gamma + 0.02):
    mean_D[height] = thermal_mean(
        lambda e: rates(e - height, 6, md_D, coupling_D).sum(),
        (height - phonon, height + phonon))
    assert np.isclose(mean_D[height], closed_mean(
        -height, 6, md_D, coupling_D), rtol=1e-6)
assert rates(-delta_above_gamma, 6, md_D, coupling_D).sum() == 0

# Direct return average against detailed balance.
return_rate = thermal_mean(
    lambda e: rates(e - gamma_above_L, 1, m_gamma, coupling_L).sum(),
    (gamma_above_L - phonon, gamma_above_L + phonon))
population = ((m_gamma / md_L)**1.5 / Z_L
              * np.exp(-gamma_above_L / kT))
assert np.isclose(return_rate, population * mean_L, rtol=1e-5)

# Fermi level measured from the L edge, including both spins.


def L_density(fermi):
    top = max(fermi, 0) + 40 * kT
    return 2 * Z_L * q_e * 1e-6 * quad(
        lambda s: 2 * s * dos(s*s, md_L) * expit((fermi - s*s) / kT),
        0, np.sqrt(top), epsrel=1e-9)[0]


fermi = brentq(lambda f: L_density(f) / doping - 1, -0.4, 0.4)
finals = np.array([gamma_above_L + phonon, gamma_above_L - phonon])
filled = expit((fermi - finals) / kT)
blocked = (edge * (1 - filled)).sum()
cold = rates(gamma_above_L, Z_L, md_L, coupling_L, occupation=0.0).sum()
fraction_open = gammaincc(1.5, (delta_above_gamma - phonon) / kT)
g_out = [dos(e, md_L) * q_e * 1e-6 for e in finals]


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Thermal energy kT", kT * 1000, "meV")
show("Gamma edge above L edge", gamma_above_L, "eV")
show("Phonon energy", phonon * 1000, "meV")
show("Phonon angular frequency", omega, "rad/s")
show("Coupling Gamma-L", coupling_L, "eV/cm")
show("Coupling Gamma-L in SI", coupling_L * 100 * q_e, "J/m")
show("Mass density", density / 1000, "g/cm3")
show("L longitudinal mass", ml_L, "m_e")
show("L transverse mass", mt_L, "m_e")
show("L density-of-states mass per valley", md_L, "m_e")
show("Number of L valleys", Z_L)
show("Phonon occupation N", N)
show("Final energy after absorption", finals[0], "eV")
show("Final energy after emission", finals[1], "eV")
show("DOS after absorption, per spin and valley", g_out[0], "1/(eV cm3)")
show("DOS after emission, per spin and valley", g_out[1], "1/(eV cm3)")
show("Absorption rate, four valleys", edge[0], "1/ps")
show("Emission rate, four valleys", edge[1], "1/ps")
show("Total rate", edge.sum(), "1/ps")
show("LIFETIME", tau, "ps")
show("Total rate from explicit k sum", edge_sum.sum(), "1/ps")
show("Lifetime if only one L valley counted", tau * Z_L, "ps")
show("Lifetime at zero temperature, same bands", 1 / cold, "ps")
for change in (-0.01, 0.01):
    shifted = rates(gamma_above_L + change, Z_L, md_L, coupling_L).sum()
    show(f"Lifetime, Gamma-L separation {gamma_above_L+change:.2f} eV",
         1 / shifted, "ps")
show("L nonparabolicity alpha", alpha_L, "1/eV")
show("Lifetime with L nonparabolicity", 1 / edge_np.sum(), "ps")
show("Nonparabolic rate from explicit k sum", edge_np_sum.sum(), "1/ps")
show("Rate increase by nonparabolicity",
     100 * (edge_np.sum() / edge.sum() - 1), "%")
show("Collisional width hbar/tau", hbar / (tau * 1e-12 * q_e) * 1000, "meV")
show("Electron density for filling estimate", doping, "cm^-3")
show("Fermi level from L edge, parabolic L valleys", fermi * 1000, "meV")
show("Final-state filling after emission", filled[1])
show("Rate loss by filling", 100 * (1 - blocked / edge.sum()), "%")
show("Gamma mass", m_gamma, "m_e")
show("Equilibrium population ratio Gamma/L", population)
show("Mean return rate from thermal L electrons", return_rate, "1/ps")
show("Mean Gamma-L rate, thermal Gamma electrons", mean_L, "1/ps")
show("Delta longitudinal mass", ml_D, "m_e")
show("Delta transverse mass", mt_D, "m_e")
show("Delta density-of-states mass per valley", md_D, "m_e")
show("Rough coupling Gamma-Delta", coupling_D, "eV/cm")
show("Delta edge above Gamma edge", delta_above_gamma * 1000, "meV")
show("Kinetic energy needed for absorption into Delta",
     (delta_above_gamma - phonon) * 1000, "meV")
show("Fraction of thermal Gamma electrons above it", fraction_open)
for height, value in mean_D.items():
    show(f"Mean Gamma-Delta rate, Delta edge {height*1000:.0f} meV up",
         value, "1/ps")
    show(f"Inverse mean loss rate, both channels, {height*1000:.0f} meV",
         1 / (mean_L + value), "ps")
print("no test failed")
```

Printed output:

```
Temperature: 300 K
Thermal energy kT: 25.852 meV
Gamma edge above L edge: 0.14 eV
Phonon energy: 28 meV
Phonon angular frequency: 4.2539e+13 rad/s
Coupling Gamma-L: 4.2e+08 eV/cm
Coupling Gamma-L in SI: 6.7291e-09 J/m
Mass density: 5.32 g/cm3
L longitudinal mass: 1.59 m_e
L transverse mass: 0.082 m_e
L density-of-states mass per valley: 0.2203 m_e
Number of L valleys: 4
Phonon occupation N: 0.51183
Final energy after absorption: 0.168 eV
Final energy after emission: 0.112 eV
DOS after absorption, per spin and valley: 1.4435e+20 1/(eV cm3)
DOS after emission, per spin and valley: 1.1786e+20 1/(eV cm3)
Absorption rate, four valleys: 1.1595 1/ps
Emission rate, four valleys: 2.7964 1/ps
Total rate: 3.9558 1/ps
LIFETIME: 0.25279 ps
Total rate from explicit k sum: 3.9553 1/ps
Lifetime if only one L valley counted: 1.0112 ps
Lifetime at zero temperature, same bands: 0.54064 ps
Lifetime, Gamma-L separation 0.13 eV: 0.26364 ps
Lifetime, Gamma-L separation 0.15 eV: 0.24319 ps
L nonparabolicity alpha: 0.3 1/eV
Lifetime with L nonparabolicity: 0.2303 ps
Nonparabolic rate from explicit k sum: 4.3417 1/ps
Rate increase by nonparabolicity: 9.7648 %
Collisional width hbar/tau: 2.6038 meV
Electron density for filling estimate: 1e+19 cm^-3
Fermi level from L edge, parabolic L valleys: 7.73 meV
Final-state filling after emission: 0.017407
Rate loss by filling: 1.2899 %
Gamma mass: 0.038 m_e
Equilibrium population ratio Gamma/L: 7.9654e-05
Mean return rate from thermal L electrons: 0.00035936 1/ps
Mean Gamma-L rate, thermal Gamma electrons: 4.5115 1/ps
Delta longitudinal mass: 1.35 m_e
Delta transverse mass: 0.29 m_e
Delta density-of-states mass per valley: 0.48422 m_e
Rough coupling Gamma-Delta: 1e+09 eV/cm
Delta edge above Gamma edge: 40 meV
Kinetic energy needed for absorption into Delta: 12 meV
Fraction of thermal Gamma electrons above it: 0.81858
Mean Gamma-Delta rate, Delta edge 40 meV up: 16.039 1/ps
Inverse mean loss rate, both channels, 40 meV: 0.04866 ps
Mean Gamma-Delta rate, Delta edge 60 meV up: 8.641 1/ps
Inverse mean loss rate, both channels, 60 meV: 0.076031 ps
no test failed
```
